Extracting k·p parameters from arbitrary degenerate eigenvectors, with bracketed band sums

**Result**

Let the columns of C be orthonormal eigenvectors of one d-fold level at k = 0, as a diagonalizer returns them. Let S(g) be real orthogonal standard matrices of the irreducible representation that the level carries, and let D(g) = C†gC be the matrices found in the computed basis. For a suitable d×d matrix X,

W = (1/|Γ|) Σ_g D(g) X S(g)†, U = √d W/‖W‖

gives a unitary U with D(g)U = U S(g) for every g in the group Γ of order |Γ|; ‖·‖ is the Frobenius norm. U is unique up to a phase, which time reversal reduces to a sign. In the basis CU the momentum matrices have their standard forms, and k·p parameters can be read off entry by entry. Sums of squared matrix elements over remote bands, such as those for m/m*, L, M and the [111] coefficient, can be stopped after any complete level above the state considered, with upper and lower bounds on the complete sum that need no higher eigenvector. N is bounded by combining these brackets; no bracket is derived here for B.

**Setting and conventions**

The crystal is spinless zinc blende with a local potential, in a plane-wave basis. The origin is on an atom, so the point group is Td: the 24 signed permutations of x, y, z whose signs multiply to +1. Write T = ħ²/2m and p = ħκ. Since T(G+k)² = TG² + 2T k·G + Tk²,

H(k) = H(0) + 2T k·κ + Tk²

holds without approximation when the set of G is kept fixed.

Operations act as (gψ)(r) = ψ(g⁻¹r). Hence g exp(iG·r) = exp(i(gG)·r), and g merely permutes plane-wave coefficients. The functions x, y, z then transform with S(g) = g, which defines Γ15. The irreps Γ1, Γ2 and Γ12 have dimensions 1, 1 and 2; Γ25 has matrices det(g)g.

**Why the average works**

Multiply W by D(h) and set g' = hg. Because S(g) = S(h)†S(g'), we have S(g)† = S(g')†S(h), so

D(h)W = (1/|Γ|) Σ_g' D(g') X S(g')† S(h) = W S(h).

The adjoint relation, taken for h⁻¹, is W†D(h) = S(h)W†. Therefore W†W S(h) = W†D(h)W = S(h)W†W. By Schur's lemma W†W = c·1, so W is either zero or a multiple of a unitary. If U₁ and U₂ both solve the problem, U₁†U₂ commutes with all S(g) and is a phase.

A poor X could give W = 0. To exclude this, insert D = USU†. The average of S(g)YS(g)† commutes with S, so it equals (tr Y/d)·1, and

W = U tr(U†X)/d.

For the matrix unit X = E_ab this is W = U U*_ab/d, with norm |U_ab|/√d. Each column of U has unit length, so some |U_ab| is at least 1/√d. Scanning all d² matrix units thus finds a W of norm at least 1/d, which is 1/3 for a triplet. The normalization is never ill-conditioned.

**Fixing the phase**

Let K be complex conjugation, (Kc)(G) = c(−G)*, and φ = CU. K commutes with g and S is real, so the functions Kφ_j form another standard basis of the same level. By uniqueness Kφ_j = exp(iθ)φ_j with one θ for all j. Set φ'_j = exp(iθ/2)φ_j. Then

Kφ'_j = exp(−iθ/2) exp(iθ) φ_j = φ'_j,

so the new functions are real in space. Matrix elements of κ = −i∇ between real functions are imaginary. The square root leaves one free sign per level.

**Standard momentum matrices**

Let S be the Γ1 conduction state, and X_i the valence triplet. Invariance gives t_ai = ⟨S|κ_a|X_i⟩ the property t = gᵀtg. So t commutes with the irreducible matrices g and is a multiple of the unit matrix:

2T⟨S|κ_a|X_i⟩ = iP δ_ai, E_P = P²/T.

The sign of S is chosen to make P positive.

Between two Γ15 triplets, the twofold rotations about the axes require the three indices of ⟨X_i|κ_a|X'_j⟩ to be all different. The diagonal mirrors and threefold rotations make the six surviving entries equal:

2T⟨X_i|κ_a|X'_j⟩ = iQ |ε_iaj|.

Within one triplet, hermiticity and imaginary entries require antisymmetry under i ↔ j, while the group requires symmetry. These elements vanish, so the valence top has no term linear in k in this spinless model.

**Second-order parameters**

Second-order perturbation theory for the conduction state gives E = E_c + Tk² + 4T²k² Σ_n |⟨n|κ_x|S⟩|²/(E_c−E_n). Dividing the quadratic coefficient by T,

m/m* = 1 + 4T Σ_n |⟨n|κ_x|S⟩|²/(E_c−E_n).

For the valence triplet the same expansion gives a 3×3 matrix. The twofold rotations allow only the squares k_x², k_y², k_z² on the diagonal and only k_xk_y in the XY entry. The diagonal mirrors and threefold rotations then equate coefficients, which leaves diagonal entries L k_x² + M(k_y²+k_z²) and off-diagonal entries N k_xk_y, with cyclic partners. In units of T, with n outside the triplet,

L = 1 + 4T Σ_n |⟨n|κ_x|X⟩|²/(E_v−E_n)
M = 1 + 4T Σ_n |⟨n|κ_y|X⟩|²/(E_v−E_n)
N = 4T Σ_n [⟨X|κ_x|n⟩⟨n|κ_y|Y⟩ + ⟨X|κ_y|n⟩⟨n|κ_x|Y⟩]/(E_v−E_n).

A second route needs no U. For each remote level form σ = 4T Σ |⟨n|κ_a|X_i⟩|²/(E_v−E_n), summed over all i, a and members n. This is unchanged by any unitary mixing within the levels. Add σ by irrep and define F = σ(Γ1)/3, G = σ(Γ12)/6, H1 = σ(Γ15)/6, H2 = σ(Γ25)/6.

- Γ1 couples to κ_iX_i with three equal amplitudes. It adds F to L and F to N.
- Γ12 is also unchanged by twofold rotations, so it couples to κ_iX_i. Its three amplitude vectors have equal length and zero sum, because κ_xX+κ_yY+κ_zZ is invariant. They lie at 120° in a plane, with mutual scalar product −1/2 of their square. The square contributes 2G to L, hence −G to N.
- Γ15 and Γ25 have six entries of equal size with a ≠ i, symmetric and antisymmetric respectively. They add H1 and H2 to M, and H1 and −H2 to N.
- Γ2 does not couple.

Therefore

L = 1 + F + 2G, M = 1 + H1 + H2, N = F − G + H1 − H2.

**Four-band form**

If S and X_i are both retained, the remaining bands are folded in:

H_SS = E_c + A'k²
H_SX = iPk_x + B k_yk_z
H_XX = E_v + L'k_x² + M'(k_y²+k_z²)
H_XY = N'k_xk_y,

with cyclic partners. Primed parameters are the sums above without the retained states, multiplied by T to give energies. B uses the mean of the two inverse denominators:

B = 4T² Σ_n [⟨S|κ_y|n⟩⟨n|κ_z|X⟩ + ⟨S|κ_z|n⟩⟨n|κ_y|X⟩] · ½[1/(E_c−E_n) + 1/(E_v−E_n)].

The first neglected matrix terms are of order k³. Time reversal makes odd orders imaginary and antisymmetric, so their expectation value in a real vector is zero. The eigenvectors acquire imaginary parts of order k, and the energy error begins at k⁴ for a general direction.

**Bracketing the missing bands**

For a state ψ of energy E₀, let |q⟩ = κ_a|ψ⟩, w_n = |⟨n|q⟩|² and x_n = E_n−E₀. Closure gives the missing weight and first moment from the lowest N bands:

S0 = ⟨q|q⟩ − Σ_{n≤N} w_n
S1 = ⟨q|H(0)−E₀|q⟩ − Σ_{n≤N} w_n x_n.

Take E_N > E₀. Every missing x_n is at least E_N−E₀, which bounds the tail Σ_{n>N} w_n/x_n from above. Writing S0 = Σ √(w_n/x_n) √(w_nx_n) and applying the Cauchy–Schwarz inequality bounds it from below:

S0²/S1 ≤ Σ_{n>N} w_n/x_n ≤ S0/(E_N−E₀).

The tail enters m/m* with factor −4T. If R_N = −Σ_{n≤N} w_n/x_n, without the level of ψ itself, then

1 + 4T[R_N − S0/(E_N−E₀)] ≤ m/m* ≤ 1 + 4T[R_N − S0²/S1].

The same function brackets L. With ψ = (X+Y+Z)/√3 and κ along [111] it brackets (L+2M+2N)/3. If S0 has fallen to rounding level, the tail is negligible and the quotient S0²/S1 should not be formed.

**Pseudocode**

```
diagonalize H(0); group bands into levels
for each level:
    D(g) = C† permute(g, C)
    identify the irrep from characters
for each level whose matrices are needed:
    for all a,b: W_ab = average of D(g) E_ab S(g)†
    W = member of largest norm
    U = sqrt(d) W / norm(W);  B = C U
    z = trace(B† K B) / d;  B = B sqrt(z)
choose the sign of S so that P > 0
compute kappa matrices; read P, Q; sum L, M, N
for increasing N, at ends of levels only:
    print partial sums and brackets
repeat with a larger plane-wave cutoff
```

**Cost**

With n_b plane waves, dense diagonalization costs of order n_b³. One level needs about |Γ|d²n_b operations for D and |Γ|d⁴ for the scan. Momentum elements from one triplet to N bands cost of order 9Nn_b. A bracket adds one application of H(0) for each state and direction.

**Worked example**

The model has a = 0.60 nm. For a reciprocal vector G,

V(G) = ½(v_s+v_a) + ½(v_s−v_a) exp(−iG·d), d = (a/4)(1,1,1).

In eV, (v_s, v_a) is (−3.1, 0.9), (0, 0.7), (0.1, 0) and (0.8, 0.1) for |G|² = 3, 4, 8 and 11 in units of (2π/a)²; other components are zero. The cutoff of 44 in these units gives 331 plane waves. The valence top is Γ15, and the Γ1 conduction state lies E_g = 1.536 eV above it.

The triplet was first mixed by a random unitary. The first row of |2T⟨S|κ_a|n⟩| was then 0.409, 0.480, 0.455 eV nm. After the mapping the matrix is iP times the unit matrix, with P = 0.7776 eV nm. The length of the scrambled row, √(0.409²+0.480²+0.455²) = 0.778 eV nm, already gives P. N cannot be read from such a length. It follows from the mapping, from the level strengths sorted by irrep, or from the eigenvalues of the second-order matrix along [111], which no unitary mixing of the triplet changes. Inserting the scrambled vectors in the formulas for L, M, N gives −4.25, −7.53, 6.28 (for N the real part, since the expression is then complex), instead of −10.76, −1.76, −11.97. Even the sign of N is wrong.

The conduction mass follows from E_P = 0.7776²/0.03810 = 15.870 eV and A'/T = 0.9336:

m/m* = 0.9336 + 15.870/1.5361 = 11.265, m* = 0.0888 m.

A finite-difference curvature of the diagonalized band, with steps 0.01 and 0.02 nm⁻¹ combined to remove the k⁴ term, gives 11.264979, equal to the full sum in all printed digits.

For the valence bands the level strengths are F = −10.105, G = −0.827, H1 = −2.727, H2 = −0.034. They give L = 1 − 10.105 − 1.655 = −10.76, and N = −10.105 + 0.827 − 2.727 + 0.034 = −11.97, matching the mapped matrices. Along [110] the coefficients are (L+M±N)/2 and M, a set blind to the sign of N. Along [111] they are (L+2M+2N)/3 = −12.74 once and (L+2M−N)/3 = −0.77 twice, so this direction fixes the sign. The combinations γ1 = −(L+2M)/3, γ2 = −(L−M)/6 and γ3 = −N/6 are 4.76, 1.50 and 2.00.

In the direction (0.3, 0.5, 0.9), halving k from 0.1 to 0.05 nm⁻¹ reduced the largest four-band energy error with exponent 3.99, in agreement with the k⁴ argument. This exponent does not test B, which enters the energies only at k⁴: with B = −0.0144 eV nm² set to zero or reversed in sign, the exponent and the error to two digits stay the same.

**Reading the convergence**

With 8 bands the partial m/m* is 11.314, and the bracket for the full value is 10.98 to 11.27. With 42 bands the bracket is 11.2641 to 11.2651. The partial sum lies above the upper bound because every missing band is above the conduction state and lowers m/m*.

Convergence of one parameter does not certify another. At 8 bands the mass sum is within 0.5% of its full value, but L is −9.09, about 16% too small in magnitude. The first Γ12 level, 8.27 eV above the valence top, has not yet entered. Without Γ12, L lacks 2G and N lacks −G, which accounts for most of both errors: N is −12.79 at this stage, too negative by 0.82.

The sum over all 331 bands is complete only for that basis. Raising the cutoff to 68, with 609 plane waves, leaves m/m* at 11.26498 to the printed digits, and L, M, N unchanged to four decimals. This fast convergence belongs to a smooth potential with no components beyond |G|² = 11; sharper potentials need their own test.

**Failure modes**

- **Cut multiplets.** The false anisotropy depends on which member is lost. Dropping the standardized member Z' of the triplet at 4.53 eV from the 8-band sum gives m/m* = 11.314 along x but 11.331 along z. The difference is P'²/(T·3.00 eV) = 0.017, where P' = 0.0443 eV nm is the coupling of S to that triplet. A cubic crystal has acquired a false anisotropy.
- **Wrong irrep.** The average vanishes. Offering Γ25 matrices to the valence triplet gave a norm of 9×10⁻¹⁷, against at least 1/3 for the correct irrep. Normalizing such a W would produce noise, so its norm must be inspected first.
- **Repeated irreps.** If one degenerate set contains the same irrep r times, an r×r unitary remains free, which the reality condition reduces to a real orthogonal r×r matrix. Irreducibility requires Σ_g |χ(g)|²/|Γ| = 1, where χ is the character.
- **Broken symmetry.** A plane-wave set or origin incompatible with the assumed operations spoils D(g). The residual D(g)U − US(g) exposes this; here its largest entry is 2×10⁻¹⁵.
- **Nonlocal potentials.** H(k) = exp(−ik·r) H exp(ik·r) has the linear term −i[k·r, H] and the quadratic term −½[k·r, [k·r, H]]. A local potential drops out of both. A nonlocal one contributes to both, so replacing p alone is insufficient.
- **Spin–orbit coupling.** Double-group matrices are needed, the velocity acquires a spin-dependent part, and the reality condition is replaced by matching the matrix of time reversal.

**Relation to a real semiconductor**

The parameters lie in the rough regime of InP, whose gap is about 1.4 eV and electron mass about 0.08 m. The model gap and mass are near these values; its E_P of 16 eV is on the low side of a rough 20 eV. The agreement of the mass does not extend to its parts: these rough values imply a remote-band part 1/0.08 − 20/1.4 ≈ −1.8, against A'/T = +0.93 in the model. The form factors are round numbers, not a fit.

A rough spin–orbit splitting Δ = 0.10 eV, with the triplet's mean energy held fixed, replaces E_P/E_g by (E_P/3)[2/(E_g−Δ/3) + 1/(E_g+2Δ/3)]. The terms linear in Δ then cancel, and m* changes only from 0.0888 m to 0.0887 m. If instead the gap to the upper, split valence edge is held at 1.536 eV, as when a measured gap is matched, a linear term remains and m* is 0.0905 m. Lowering the gap by a rough 0.07 eV, for 300 K, with P and A' fixed, gives 0.085 m, a reduction of 4%. This may overestimate the effect of heating, because part of the gap shift comes from phonons and need not change the mass in the same way.

At an electron density of 10¹⁸ cm⁻³ and low temperature, states are filled up to a spherical Fermi wave number of 0.309 nm⁻¹, all in the Γ valley, since the L point of the model's conduction band lies 0.53 eV higher and the valley near X about 0.86 eV higher. The parabolic energy there is 41.1 meV, against 40.1 meV along [100] and 39.8 meV along [111] from full diagonalization. Nonparabolicity therefore lowers the energy by 2.5 to 3.2%. This is far more than the 0.01% width of the 42-band bracket, but comparable to the 2.6% width of the 8-band bracket. At 300 K, where the thermal energy is 26 meV, the filling has no sharp edge and this wave number only sets a scale. The complete convergence table is in the numerical output.

Table of computed values

```
hbar^2/2m = 0.038100 eV nm^2; lattice constant = 0.60 nm
form factors |G|^2=3: sym -3.1 eV, antisym 0.9 eV
form factors |G|^2=4: sym 0.0 eV, antisym 0.7 eV
form factors |G|^2=8: sym 0.1 eV, antisym 0.0 eV
form factors |G|^2=11: sym 0.8 eV, antisym 0.1 eV
plane waves = 331, cutoff 44 (2pi/a)^2 = 183.8 eV
lowest levels (eV from valence top): G1 -10.736, G15 -0.000, G1 1.536, G15 4.534, G1 8.182, G12 8.273, G15 12.417
gap = 1.5361 eV
scrambled |2T<S|kappa_a|n>| in eV nm, rows a = x, y, z:
  0.4087  0.4803  0.4549
  0.6228  0.1725  0.4325
  0.2230  0.5867  0.4590
standardized Im 2T<S|kappa_a|X_i> in eV nm:
  0.7776  0.0000  0.0000
  0.0000  0.7776  0.0000
  0.0000  0.0000  0.7776
largest intertwining residual = 2.0e-15
null-space dimension = 1; wrong-irrep norm = 8.9e-17
P = 0.7776 eV nm, E_P = 15.870 eV
upper triplet: |P'| = 0.0443, |Q| = 0.6835 eV nm
m/m* from sum = 11.264979, from curvature = 11.264979
m*/m = 0.08877
L, M, N (hbar^2/2m) = -10.7594, -1.7614, -11.9704
same from scrambled basis = -4.2474, -7.5331, 6.2826
F, G, H1, H2 (hbar^2/2m) = -10.1046, -0.8274, -2.7273, -0.0341
gamma1, gamma2, gamma3 = 4.7607, 1.4997, 1.9951
four-band A', L', M', N' (hbar^2/2m) = 0.9336, -0.4279, -1.7614, -1.6389
four-band B = -0.01440 eV nm^2; error order in k = 3.994
bands, top energy (eV), m/m* cut, lower, upper bound, L, M, N cut:
    8     4.53 11.31427 10.98262 11.27441 -9.09081 -1.70378 -12.79459
   21    24.73 11.27881 11.26147 11.26690 -10.74663 -1.75814 -11.96432
   42    38.35 11.26705 11.26410 11.26511 -10.75729 -1.76021 -11.96864
   80    72.18 11.26520 11.26496 11.26498 -10.75913 -1.76126 -11.97027
  160   106.87 11.26498 11.26498 11.26498 -10.75936 -1.76140 -11.97036
one of upper triplet dropped: m/m* along x 11.3143, z 11.3314
cutoff 68, 609 waves: gap 1.53612 eV, m/m* 11.26498
spin-orbit 0.10 eV (rough): m*/m = 0.08870
gap lowered 0.07 eV (rough, 300 K): m*/m = 0.08505
density 1e+18 cm^-3: k_F = 0.3094 1/nm
E(k_F): parabolic 41.08 meV, full [100] 40.06 meV, [111] 39.75 meV
four-band error at k_F, general direction = 0.123 meV
```
